# The 002 Structure Factor of AlGaAs and Its Sensitivity to Aluminium

An epitaxial layer of Al\(_x\)Ga\(_{1-x}\)As has the zincblende structure. In a cubic cell of edge \(a\), the group III atoms occupy the fcc sites and the As atoms occupy the same sites displaced by \((\tfrac14,\tfrac14,\tfrac14)a\). Al and Ga are distributed at random, with Al fraction \(x\). The problem asks how the X-ray 002 reflection depends on \(x\), and in what sense it is a sensitive measure of composition.

Each atom has a scattering factor \(f=f_0+f'+if''\), in electrons. The phase convention is \(e^{+i\mathbf q\cdot\mathbf r}\), with \(q=4\pi\sin\theta/\lambda\). Atoms are treated as spherical and as having equal thermal factors. Scattering is kinematic: each atom sees the undiminished incident wave. These assumptions are examined in part (f).

## (a) Find the structure factors for 002 and 004

**Solution.** The structure factor is the Fourier integral of the cell's scattering density. For a sum of atomic densities centred at \(\mathbf r_j\), shifting the origin of each integral to its own atom gives

\[
F_{hkl}=\sum_j f_j\,e^{2\pi i(hu_j+kv_j+lw_j)},
\]

where \((u_j,v_j,w_j)\) are fractional coordinates. The static part of the atomic factor is \(f_0=\int\rho(r)e^{i\mathbf q\cdot\mathbf r}d^3r\). The angular average of the exponential is

\[
\frac12\int_{-1}^{1}e^{iqr\mu}\,d\mu=\frac{\sin qr}{qr},
\qquad\text{so}\qquad
f_0(q)=\int_0^\infty 4\pi r^2\rho(r)\frac{\sin qr}{qr}\,dr .
\]

At \(q=0\) this is the number of electrons; it falls as \(q\) resolves the atom's size.

The four fcc sites \((0,0,0)\), \((0,\tfrac12,\tfrac12)\), \((\tfrac12,0,\tfrac12)\), \((\tfrac12,\tfrac12,0)\) contribute

\[
1+e^{i\pi(k+l)}+e^{i\pi(h+l)}+e^{i\pi(h+k)} ,
\]

which equals 4 when \(h,k,l\) are all even or all odd. The As displacement multiplies its term by \(e^{i\pi(h+k+l)/2}\). Hence, for such indices,

\[
F_{hkl}=4\left[f_{\rm III}+f_{\rm As}\,e^{i\pi(h+k+l)/2}\right].
\]

For 002 the phase factor is \(e^{i\pi}=-1\); for 004 it is \(e^{2\pi i}=+1\):

\[
F_{002}=4(f_{\rm III}-f_{\rm As}),\qquad F_{004}=4(f_{\rm III}+f_{\rm As}).
\]

If both sublattices held identical spherical atoms, \(F_{002}\) would vanish, as it does in the diamond structure within this model. In GaAs the two atoms differ by two electrons in atomic number, so the reflection is weak but present: it is quasi-forbidden.

## (b) What replaces \(f_{\rm III}\) in a random alloy?

**Solution.** Let a coherent block contain \(N\) group III sites. Write the factor at site \(n\) as \(f_n=\bar f+\delta_n\), with

\[
\bar f=xf_{\rm Al}+(1-x)f_{\rm Ga},\qquad D=f_{\rm Ga}-f_{\rm Al}.
\]

An Al site, of probability \(x\), has \(\delta_n=-(1-x)D\). A Ga site, of probability \(1-x\), has \(\delta_n=xD\). The mean of \(\delta_n\) is therefore zero, and

\[
\langle|\delta_n|^2\rangle=\left[x(1-x)^2+(1-x)x^2\right]|D|^2=x(1-x)|D|^2 .
\]

At the 002 point all group III phases are \(+1\) and all As phases are \(-1\), so the block's amplitude is \(A=N(\bar f-f_{\rm As})+\sum_n\delta_n\). The cross term averages to zero, and independent sites give \(\langle\delta_n^*\delta_m\rangle=0\) for \(n\ne m\). Thus

\[
\langle|A|^2\rangle=N^2|\bar f-f_{\rm As}|^2+Nx(1-x)|D|^2 .
\]

The first term is the Bragg peak, governed by the average factor. The second is diffuse scattering, whose height relative to the peak falls as \(1/N\). With \(\Delta=f_{\rm As}-f_{\rm Ga}\),

\[
\bar f-f_{\rm As}=f_{\rm Ga}-xD-f_{\rm As}=-(\Delta+xD),
\]

\[
\boxed{F_{002}(x)=-4(\Delta+xD)}
\]

with all factors taken at \(q=4\pi/a\).

## (c) How does the 002 intensity vary with \(x\)?

**Solution.** Expanding the square,

\[
|F_{002}|^2=16\left[|\Delta|^2+2x\,{\rm Re}(D^*\Delta)+x^2|D|^2\right].
\]

This is an upward parabola in \(x\). Setting its derivative to zero puts the minimum at

\[
x_{\min}=-\frac{{\rm Re}(D^*\Delta)}{|D|^2}.
\]

For numbers, take \(a=0.565\) nm and Cu K\(\alpha\) radiation, \(\lambda=0.154\) nm. The \(f_0\) come from unrestricted Hartree–Fock densities of the free atoms in an uncontracted triple-zeta basis, which omit electron correlation. A larger basis changes them by less than 0.005 electron. Local-density atomic densities, which include correlation approximately, change them by up to 0.02, raise \(\Delta\) by 0.01 and lower the 002 ratios 11.9 and 84 below to 11.8 and 83. The dispersion corrections are rough typical inputs. At 002, in electrons:

- Al: \(f_0=9.54\), \(f'+if''=0.2+0.2i\)
- Ga: \(f_0=25.75\), \(f'+if''=-1.3+0.8i\)
- As: \(f_0=27.14\), \(f'+if''=-0.9+1.0i\)

Therefore

\[
\Delta=(27.14-0.9)-(25.75-1.3)+0.2i=1.79+0.20i,
\]
\[
D=(25.75-1.3)-(9.54+0.2)+0.6i=14.71+0.60i .
\]

These give \(x_{\min}=-0.12\), which lies outside the physical range. The intensity therefore rises monotonically from GaAs to AlAs. Physically, Ga is already the weaker scatterer of the pair, and replacing it by the still weaker Al widens the imbalance.

A substituent B stronger than As would behave differently. With real factors, the contrast \(\Delta-x(f_{\rm B}-f_{\rm Ga})\) vanishes at \(x=\Delta/(f_{\rm B}-f_{\rm Ga})\), which is below 1 when \(f_{\rm B}>f_{\rm As}\). One intensity could then correspond to two compositions.

The calculated values are as follows, with each intensity relative to GaAs in the same reflection.

| \(x\) | \(\lvert F_{002}\rvert\) | \(\lvert F_{004}\rvert\) | \(I_{002}\) ratio | \(I_{004}\) ratio |
|---|---|---|---|---|
| 0 | 7.2 | 154 | 1 | 1 |
| 0.1 | 13.1 | 150 | 3.3 | 0.94 |
| 0.3 | 24.9 | 141 | 11.9 | 0.84 |
| 1 | 66.1 | 110 | 84 | 0.51 |

## (d) Why is the relative change so large?

**Solution.** Write \(I=K|F|^2\) and hold \(K\) fixed; it contains thickness, geometry, cell volume and absorption. With \(G=\Delta+xD\),

\[
\frac{d|G|^2}{dx}=D^*G+DG^*=2\,{\rm Re}(D^*G),
\]

so the relative sensitivity is

\[
S_{002}=\frac{d\ln I_{002}}{dx}=\frac{2\,{\rm Re}[D^*(\Delta+xD)]}{|\Delta+xD|^2}.
\]

For 004 the amplitude is \(4P\), with \(P=f_{\rm Ga}+f_{\rm As}-xD_4\), where \(D_4\) is the Ga–Al difference at the larger \(q\) of that reflection. Since \(dP/dx=-D_4\),

\[
S_{004}=-\frac{2\,{\rm Re}(D_4^*P)}{|P|^2}.
\]

If the small imaginary parts are dropped, these become \(2D/(\Delta+xD)\) and \(-2D_4/P\). The numerators are similar; the denominators are a difference and a sum of atomic factors.

At \(x=0\) the sensitivities are 16.3 and \(-0.57\), a ratio of 28.7 in size. This ratio can be split into two factors:

\[
\frac{S_{002}}{|S_{004}|}\approx\frac{D}{D_4}\,\frac{|F_{004}|}{|F_{002}|}
=\frac{14.71}{10.93}\times\frac{154.3}{7.21}=1.35\times21.4 .
\]

The factor 21.4 comes from the cancellation between Ga and As. The factor 1.35 arises because the Ga–Al difference is larger at the smaller \(q\). So the amplitude does not respond to aluminium in an exceptional way: \(|dF/dx|\) is about 59 electrons for 002 and 44 for 004. What is exceptional is the small background on which the change stands.

The same approximation gives a compact law,

\[
S_{002}\approx\frac{2}{x+\Delta/D},\qquad \frac{\Delta}{D}\approx0.12 .
\]

For \(x\ll0.12\) the intensity grows linearly from its GaAs value, with the greatest relative slope. For \(x\gg0.12\) aluminium supplies most of the contrast, and the law tends towards \(I\propto x^2\) and \(S_{002}=2/x\). This limit is approached but not reached in the alloy: the local power \(d\ln I/d\ln x=2x/(x+\Delta/D)\) is 1.4 at \(x=0.3\) and 1.8 at \(x=1\). At \(x=0.30\) the law gives \(2/0.422\approx4.7\), against 0.62 in size for 004. The advantage has fallen to a factor of 7.6.

## (e) Which measurement errors does this sensitivity reduce?

**Solution.** First suppose that the intensity scale is wrong by a small fraction \(\varepsilon\). Then \(\delta\ln I=\varepsilon\), and to first order \(|\delta x|=\varepsilon/|S|\). For \(\varepsilon=0.05\) at \(x=0.30\),

\[
\delta x_{002}=\frac{0.05}{4.74}\approx0.011,\qquad
\delta x_{004}=\frac{0.05}{0.621}\approx0.081 .
\]

Here the 002 reflection is clearly better.

Now suppose that the scale is known and the only error is Poisson noise in \(N_c=C|F|^2\) counts, without background. The standard deviation of \(N_c\) is \(\sqrt{N_c}=\sqrt C\,|F|\), and \(dN_c/dx=2C|F|\,d|F|/dx\). Dividing,

\[
\sigma_x=\frac{\sqrt C\,|F|}{2C|F|\,\bigl|d|F|/dx\bigr|}
=\frac{1}{2\sqrt C\,\bigl|d|F|/dx\bigr|}.
\]

The magnitude of \(F\) has cancelled. A weak reflection has a larger relative change but also larger relative noise. With the same \(C=10\) counts per squared electron for both reflections, \(\sigma_x=0.0027\) for 002 and 0.0036 for 004. This modest difference reflects \(D>D_4\), not the Ga–As cancellation. The benefit of that cancellation is thus protection against scale errors, not against counting noise at equal \(C\).

## (f) Infer \(x\) for a 1000 nm layer, and judge the model

**Solution.** Let the reference be a GaAs film of equal thickness measured in the same geometry, and let \(R=I_{002}(x)/I_{002}(0)\). Neglecting imaginary parts, \(\sqrt R\,|\Delta|\approx|\Delta|+x\,{\rm Re}D\), so

\[
x\approx\frac{|\Delta|(\sqrt R-1)}{{\rm Re}\,D}.
\]

The model ratio \(R=11.90\) for \(x=0.30\), with \(|\Delta|=7.21/4=1.80\), returns

\[
x\approx\frac{1.80\,(3.45-1)}{14.71}=0.300 .
\]

The imaginary parts are therefore harmless here. The accuracy of \(\Delta\) matters more.

**Errors in the contrast.** Let the true contrast be \(\Delta+\eta+xD\), with real \(\eta\) omitted from the analysis. On an absolute scale the inferred value \(x'\) satisfies \(\Delta+x'D=\Delta+\eta+xD\), so the shift is \(\eta/D\). With GaAs as reference, and the same \(\eta\) in both films,

\[
1+\frac{x'D}{\Delta}=1+\frac{xD}{\Delta+\eta}
\quad\Rightarrow\quad
x'-x=-\frac{x\eta}{\Delta+\eta}.
\]

The small \(\Delta\) that makes the reflection sensitive also makes a GaAs reference sensitive to errors in \(\Delta\).

**Bonding.** Place a point charge of \(q_b\) electrons on each bond, at a fraction \(t\) of the way from the group III atom to As. The four bonds have \(w=\pm t/4\), two of each sign, and contribute

\[
q_b\left(2e^{i\pi t}+2e^{-i\pi t}\right)=4q_b\cos\pi t
\]

per group III atom. A charge at the midpoint contributes nothing. For the illustrative values \(q_b=0.1\) and \(t=0.6\), the contrast rises by \(\eta=-4q_b\cos\pi t=0.12\) electrons. This shifts \(x\) by \(+0.008\) on an absolute scale and by \(-0.019\) against GaAs. The estimate ignores the depletion of the atoms and the finite size of the bond charge. A finite size weakens the contribution of the bond charge itself, while depletion can raise or lower the contrast, depending on which atoms supply the charge. The result is therefore an illustration and not a correction or a bound.

**Other contrast terms.** The total contrast at \(x=0.30\) is 6.2 electrons.

- Unequal thermal motion, with \(B_{\rm III}-B_{\rm As}=0.001\) nm\(^2\), adds 0.06. In GaAs it adds 0.08, so against a GaAs reference it shifts the inferred \(x\) by about \(-0.013\).
- Moving 0.2 electron from the group III valence p shell to As 4p adds 0.04 if the Ga and As orbitals are kept frozen. Relaxation of the remaining electrons outweighs this term: with relaxed free-atom densities the net change is about \(-0.015\) to \(-0.02\), of opposite sign.
- Scalar relativity adds 0.02.
- The change of lattice parameter adds about 0.0015.

Dispersion is already included. Its real part contributes only \(-0.05\) at this composition, but \(+0.4\) of the 1.79 electrons in GaAs, so it cannot be dropped from the reference. The inputs are rounded to 0.1 electron, and this matters. Tabulated values give about \(+0.35\) in place of \(+0.4\), which raises the 002 ratios 11.9 and 84 to about 12.3 and 88 and shifts \(x\) inferred against GaAs by about \(+0.007\).

**Kinematic limit.** Consider the polarization perpendicular to the plane of incidence. The wave component along the surface normal obeys \(\psi''+[k_z^2-4\pi r_e n(z)]\psi=0\), where \(n\) is the laterally averaged scattering density, \(r_e\) the classical electron radius and \(k_z=2\pi\sin\theta/\lambda\). The outgoing Green function of \(d^2/dz^2+k_z^2\) is \(e^{ik_z|z-z'|}/(2ik_z)\). To first order in \(n\), the reflected amplitude is

\[
r=\frac{4\pi r_e}{2ik_z}\int n(z)\,e^{2ik_zz}\,dz .
\]

At the Bragg condition the integral is \(Ft/V\), for thickness \(t\) and cell volume \(V=a^3\). Hence

\[
|r|=\frac{r_e\lambda|F|t}{V\sin\theta}.
\]

For the layer this is 0.22 for 002, with square 0.05, so multiple scattering between the incident and 002 beams is a correction of a few per cent at the peak. This assumes that no third reflection is excited at the same time. At certain azimuths about the surface normal, a detour through two strong reflections, such as \(1\bar1\bar1\) followed by \(\bar113\), can exceed the weak direct 002 amplitude of GaAs; such azimuths must be avoided. For 004 it is 0.62, with square 0.39, and the kinematic law is no longer reliable for a perfect layer of this thickness.

**Absorption.** Inside the layer \(k'^2=k^2-4\pi r_eF_{000}/V\). The imaginary part of \(F_{000}\) has magnitude \(F''=4[xf''_{\rm Al}+(1-x)f''_{\rm Ga}+f''_{\rm As}]\). Expanding the root gives \(|{\rm Im}\,k'|=r_e\lambda F''/V\), and the decaying solution has intensity attenuation \(\mu=2r_e\lambda F''/V\). The attenuation length is 32 µm. A wave scattered at depth \(z\) travels \(2z/\sin\theta\) in the layer, so averaging over depth multiplies the integrated intensity by

\[
\frac{1-e^{-A}}{A}=0.89,\qquad A=\frac{2\mu t}{\sin\theta}=0.229 .
\]

Much of this loss cancels against a GaAs film of equal thickness.

**Relation to real layers.** A composition near 0.3 and a thickness near 1 µm are now considered for a layer grown on a GaAs substrate. With a rough AlAs misfit of 0.14% and a strain factor of 1.9, the layer and substrate peaks are separated by \(\delta q/q=0.08\%\). The layer's 002 width is about \((a/2)/t=0.03\%\), so the peaks can be resolved with a well-monochromated and well-collimated beam. Without a monochromator, the Cu K\(\alpha\) doublet, split by about 0.25% in wavelength, would add a second copy of each peak. Without good collimation the peaks would merge: a spread \(\delta\theta=0.02^\circ\) broadens them by \(\cot\theta\,\delta\theta\approx0.12\%\), more than their separation. A GaAs reference film on a GaAs substrate would have no separate peak, so the reference film assumed above must be free-standing or lie on a substrate whose lattice parameter differs enough to separate the peaks. At 100 nm the width would be about 0.3%, the peaks would overlap and their amplitudes would interfere. The ratio formula would then have to give way to a calculation of the whole layer stack. For the thick layer, the illustrative bonding error of 0.01 to 0.02 in \(x\) is comparable with the effect of a 5% scale error, so quoting the inferred composition to three decimals would not be justified. The numerical output gives the remaining values.

## Numbers as computed

```
a = 0.565 nm, wavelength = 0.154 nm, layer = 1000 nm, x = 0.3
q(002) = 22.24 1/nm, sin(theta): 002 0.2726, 004 0.5451
Al: f0(002) = 9.536, f0(004) = 7.269 e, f'+if'' = +0.2+0.2i e (rough)
Ga: f0(002) = 25.748, f0(004) = 19.701 e, f'+if'' = -1.3+0.8i e (rough)
As: f0(002) = 27.139, f0(004) = 21.029 e, f'+if'' = -0.9+1.0i e (rough)
Delta(002) = 1.791+0.200i e
D(002) = 14.712+0.600i e
D(004) = 10.932+0.600i e
x at minimum of |F002|^2 = -0.122
x, |F002| (e), |F004| (e), I002/I002(GaAs), I004/I004(GaAs)
0.0  7.21  154.29  1.000  1.000
0.1  13.09  149.91  3.298  0.944
0.2  18.98  145.53  6.930  0.890
0.3  24.87  141.15  11.898  0.837
0.5  36.64  132.39  25.839  0.736
1.0  66.09  110.49  84.057  0.513
dlnI/dx at x=0.0: 002 16.30, 004 -0.568, size ratio 28.7
dlnI/dx at x=0.3: 002 4.74, 004 -0.621, size ratio 7.6
Scale error 5%: dx(002) = 0.0106, dx(004) = 0.0806
Counting, C = 10 counts/e^2: sigma_x(002) = 0.00269, sigma_x(004) = 0.00361
x from simple GaAs-ratio inversion = 0.3000
Contrast changes at x = 0.3, in electrons:
  total contrast, real part: 6.205
  dispersion f' (included): -0.050
  scalar relativity: +0.0197
  4p form factors: Ga 0.0322, As 0.1764
  transfer of 0.2 e to As: +0.0417
  bond charge 0.1 e at fraction 0.6: +0.1236
  thermal B(III)-B(As) = 0.001 nm^2: +0.0627
  lattice parameter change: +0.00150
Bond-charge shift of x: absolute +0.0084, GaAs reference -0.0191
Kinematic peak amplitude: 002 0.219, 004 0.623
Its square: 002 0.0482, 004 0.388
Attenuation length = 32.1 um, 2 mu t/sin(theta) = 0.229
Rough inputs: AlAs misfit 0.14%, strain factor 1.9
Layer-substrate separation dq/q = 0.080%, peak width d/t = 0.028%
```
